# Thermal reset noise of a 10 fF storage node: a program that tests the result

```python
# Result under test: a node of capacitance C, reset through a two-way switch
# at temperature T, keeps an rms voltage error sqrt(kT/C) and an rms charge
# error sqrt(kTC), i.e. sqrt(kT/(e^2/C)) electrons. For C = 10 fF, T = 300 K:
# about 0.64 mV and about 40 electrons.
# Symbols: k Boltzmann constant, e elementary charge, R switch resistance,
# M = kTC/e^2 the predicted variance of the electron number.
import numpy as np
from scipy.constants import k, e, hbar, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded

C = 10e-15
T = 300.0
kT = k * T
charging = e**2 / C
M = kT / charging
n_rms = np.sqrt(M)
v_rms = np.sqrt(kT / C)


def boltzmann_count(cap, temp, volts):
    """Mean and rms spread of whole electrons, from the energy itself."""
    centre = int(round(cap * volts / e))
    half = int(12 * np.sqrt(k * temp * cap) / e) + 5
    n = np.arange(centre - half, centre + half + 1, dtype=float)
    energy = (n * e)**2 / (2 * cap) - n * e * volts
    w = np.exp(-(energy - energy.min()) / (k * temp))
    w /= w.sum()
    mean = np.sum(w * n)
    return mean, np.sqrt(np.sum(w * (n - mean)**2))


# Test 1: equilibrium sum over whole electrons
V0 = 1.0
mean_sum, rms_sum = boltzmann_count(C, T, V0)
assert abs(rms_sum / n_rms - 1) < 1e-5
assert abs(mean_sum - C * V0 / e) < 1e-2
assert abs(v_rms * 1e3 - 0.64) < 0.005 and abs(n_rms - 40) < 0.5


# Test 2: resistor noise filtered by the RC circuit, two resistances
def nyquist_rms(res):
    corner = 1 / (2 * np.pi * res * C)

    def per_log_f(x):
        f = corner * np.exp(x)
        return f * 4 * kT * res / (1 + (2 * np.pi * f * res * C)**2)
    area = quad(per_log_f, -20, 20, epsabs=0, epsrel=1e-9, limit=300)[0]
    return np.sqrt(area)


v_low, v_high = nyquist_rms(1e5), nyquist_rms(1e7)
assert abs(v_low / v_rms - 1) < 1e-6
assert abs(v_high / v_rms - 1) < 1e-6


# Test 3: electrons hop between line and node while the switch closes down.
# Time is in units of the initial RC; conductance falls linearly to zero.
def hopping_variance(ramp, steps=400):
    n = np.arange(-350, 351, dtype=float)
    best = 0.3                      # equilibrium number need not be whole

    def energy(m):
        return 0.5 * charging * (m - best)**2

    def rate(drop):                 # ohmic contact obeying detailed balance
        return (drop / charging) / (-np.expm1(-drop / kT))
    up = rate(energy(n) - energy(n + 1))
    down = rate(energy(n) - energy(n - 1))
    up[-1] = 0.0
    down[0] = 0.0
    p = np.zeros(n.size)
    p[n == 50] = 1.0                # definite start, 50 electrons off
    h = ramp / steps
    for i in range(steps):
        a = 0.5 * h * (1 - (i + 0.5) / steps)
        rhs = p - a * (up + down) * p
        rhs[1:] += a * up[:-1] * p[:-1]
        rhs[:-1] += a * down[1:] * p[1:]
        band = np.zeros((3, n.size))
        band[0, 1:] = -a * down[1:]
        band[1] = 1 + a * (up + down)
        band[2, :-1] = -a * up[:-1]
        p = solve_banded((1, 1), band, rhs)
    assert abs(p.sum() - 1) < 1e-8
    mean = np.sum(p * n)
    return np.sum(p * (n - mean)**2) / M


# The tolerance covers the time step and the slight nonlinearity of the rates.
ramp_results = []
for ramp in (1.0, 8.0):
    found = hopping_variance(ramp)
    expected = 1 - np.exp(-ramp)    # twice the area under the linear ramp
    assert abs(found - expected) < 2e-3
    ramp_results.append((ramp, found, expected))

# Test 4: one-way reset, each electron lowers the rate by exp(-1/M)
rng = np.random.default_rng(7)
runs = 12000
clock = np.zeros(runs)
count = np.zeros(runs)
t_end = M * np.expm1(3.0)
for j in range(int(3 * M + 400)):
    clock += np.exp(j / M) * rng.standard_exponential(runs)
    count += clock < t_end
soft_ratio = count.var() / M
# Statistical error of the variance is about 1.3 percent of its value.
assert abs(soft_ratio - 0.5) < 0.03
assert count.max() < int(3 * M + 400)

# Effects left out, for a rough indium-gallium-zinc-oxide access transistor
mobility = 10e-4
thickness = 10e-9
permittivity = 8.0
width = length = 100e-9
overlap = 20e-9
overdrive = 1.0
gate_swing = 3.0
on_time = 20e-9
leak = 1e-18
hold = 1.0
c_area = permittivity * epsilon_0 / thickness
R_on = 1 / (mobility * c_area * (width / length) * overdrive)
tau = R_on * C
memory = V0 * np.exp(-on_time / tau)
quantum = hbar / tau / kT
channel_n = c_area * width * length * overdrive / e
injection = 0.5 * channel_n * e / C
split_noise = 0.5 * np.sqrt(channel_n)
c_overlap = c_area * width * overlap
feedthrough = gate_swing * c_overlap / (C + c_overlap)
leaked_n = leak * hold / e
total_n = np.sqrt(M + split_noise**2 + leaked_n)
T_hot = 358.0
hot_n = boltzmann_count(C, T_hot, V0)[1]
small_n = boltzmann_count(1e-15, T, V0)[1]
large_n = boltzmann_count(100e-15, T, V0)[1]
assert memory < 0.01 * v_rms and quantum < 1e-3 and charging / kT < 1e-2

print(f"Node capacitance: {C*1e15:.1f} fF")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT/e:.6f} eV")
print(f"Charging energy e^2/C: {charging/e:.4e} eV")
print(f"Ratio kT/(e^2/C), variance of electron number: {M:.1f}")
print(f"RMS reset noise, formula: {v_rms*1e3:.4f} mV")
print(f"RMS reset noise, formula: {n_rms:.2f} electrons")
print(f"RMS from sum over whole electrons: {rms_sum:.2f} electrons")
print(f"RMS from noise spectrum, R = 1e5 ohm: {v_low*1e3:.4f} mV")
print(f"RMS from noise spectrum, R = 1e7 ohm: {v_high*1e3:.4f} mV")
for ramp, found, expected in ramp_results:
    print(f"Switch ramp {ramp:.0f} RC, variance/(kTC/e^2): "
          f"hopping {found:.4f}, formula {expected:.4f}")
print(f"One-way reset, simulated variance/(kTC/e^2): {soft_ratio:.3f}")
print(f"One-way reset, formula rms: {v_rms/np.sqrt(2)*1e3:.3f} mV")
print(f"One-way reset, formula rms: {n_rms/np.sqrt(2):.1f} electrons")
print(f"Reset voltage: {V0:.1f} V")
print(f"Mean stored charge at reset voltage: {C*V0/e:.0f} electrons")
print(f"RMS noise at 1 fF: {small_n:.1f} electrons")
print(f"RMS noise at 1 fF: {small_n*e/1e-15*1e3:.2f} mV")
print(f"RMS noise at 100 fF: {large_n:.1f} electrons")
print(f"RMS noise at 100 fF: {large_n*e/100e-15*1e3:.3f} mV")
print(f"Mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"Dielectric thickness: {thickness*1e9:.0f} nm")
print(f"Relative permittivity (rough): {permittivity:.0f}")
print(f"Channel width and length: {width*1e9:.0f} nm")
print(f"Gate overlap length: {overlap*1e9:.0f} nm")
print(f"Gate overdrive: {overdrive:.1f} V")
print(f"Gate swing: {gate_swing:.1f} V")
print(f"On-resistance: {R_on/1e3:.0f} kohm")
print(f"RC time: {tau*1e9:.2f} ns")
print(f"On-time: {on_time*1e9:.0f} ns")
print(f"Memory left of a 1 V earlier difference: {memory*1e6:.2f} uV")
print(f"Quantum scale hbar/(RC kT): {quantum:.1e}")
print(f"Charging energy over kT: {charging/kT:.1e}")
print(f"Channel charge: {channel_n:.0f} electrons")
print(f"Injection offset for a fast switch-off, half the channel: {injection*1e3:.2f} mV")
print(f"Random splitting, rms ceiling (independent electrons): {split_noise:.1f} electrons")
print(f"Gate feedthrough offset for a fast switch-off: {feedthrough*1e3:.2f} mV")
print(f"Leakage current (rough): {leak*1e18:.0f} aA")
print(f"Hold time: {hold:.0f} s")
print(f"Mean leaked charge: {leaked_n:.1f} electrons")
print(f"Leakage shot noise, rms: {np.sqrt(leaked_n):.1f} electrons")
print(f"Reset and leakage noise with the splitting ceiling: {total_n:.1f} electrons")
print(f"Field in storage dielectric at reset voltage: "
      f"{V0/thickness/1e8:.1f} MV/cm")
print(f"RMS noise at {T_hot:.0f} K: {hot_n:.1f} electrons")
print(f"RMS noise at {T_hot:.0f} K: {hot_n*e/C*1e3:.3f} mV")
print("OK")
```

Printed output:

```
Node capacitance: 10.0 fF
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Charging energy e^2/C: 1.6022e-05 eV
Ratio kT/(e^2/C), variance of electron number: 1613.6
RMS reset noise, formula: 0.6436 mV
RMS reset noise, formula: 40.17 electrons
RMS from sum over whole electrons: 40.17 electrons
RMS from noise spectrum, R = 1e5 ohm: 0.6436 mV
RMS from noise spectrum, R = 1e7 ohm: 0.6436 mV
Switch ramp 1 RC, variance/(kTC/e^2): hopping 0.6321, formula 0.6321
Switch ramp 8 RC, variance/(kTC/e^2): hopping 0.9997, formula 0.9997
One-way reset, simulated variance/(kTC/e^2): 0.502
One-way reset, formula rms: 0.455 mV
One-way reset, formula rms: 28.4 electrons
Reset voltage: 1.0 V
Mean stored charge at reset voltage: 62415 electrons
RMS noise at 1 fF: 12.7 electrons
RMS noise at 1 fF: 2.04 mV
RMS noise at 100 fF: 127.0 electrons
RMS noise at 100 fF: 0.204 mV
Mobility (rough): 10 cm2/Vs
Dielectric thickness: 10 nm
Relative permittivity (rough): 8
Channel width and length: 100 nm
Gate overlap length: 20 nm
Gate overdrive: 1.0 V
Gate swing: 3.0 V
On-resistance: 141 kohm
RC time: 1.41 ns
On-time: 20 ns
Memory left of a 1 V earlier difference: 0.70 uV
Quantum scale hbar/(RC kT): 1.8e-05
Charging energy over kT: 6.2e-04
Channel charge: 442 electrons
Injection offset for a fast switch-off, half the channel: 3.54 mV
Random splitting, rms ceiling (independent electrons): 10.5 electrons
Gate feedthrough offset for a fast switch-off: 4.24 mV
Leakage current (rough): 1 aA
Hold time: 1 s
Mean leaked charge: 6.2 electrons
Leakage shot noise, rms: 2.5 electrons
Reset and leakage noise with the splitting ceiling: 41.6 electrons
Field in storage dielectric at reset voltage: 1.0 MV/cm
RMS noise at 358 K: 43.9 electrons
RMS noise at 358 K: 0.703 mV
OK
```
